# Bloch-Grüneisen resistivity of a two-dimensional electron gas: T^5 and T^7, part 1

(Sections cited here and not found follow in the second part.)

## The limiting laws and their proof

**Theorem.** Let a degenerate two-dimensional electron gas lose momentum to three-dimensional acoustic phonons. As the temperature falls far below the Bloch-Grüneisen temperature $T_{BG}=2\hbar k_F s/k_B$ of each phonon branch, the phonon resistivity tends to

$$
\rho=\frac{m}{n}\left(\frac1{\tau_P}+\frac1{\tau_D}\right),
$$

$$
\frac1{\tau_P}=\frac{5!\,\zeta(5)}{2048\pi}\,\frac{m h^2T^5}{\varrho\,k_F^3q_s^2}\left(\frac{63}{s_L^6}+\frac{87}{s_T^6}\right),
\qquad
\frac1{\tau_D}=\frac{3\cdot 7!\,\zeta(7)}{32\pi}\,\frac{m\,\Xi^2T^7}{\varrho\,k_F^3q_s^2s_L^8}.
$$

The first rate belongs to screened piezoelectric coupling, the second to screened deformation coupling. The powers are limits for $T\ll T_{BG}$; they do not hold throughout the range below $T_{BG}$.

The algebra uses atomic units, $\hbar=e=m_e=1$, and $T$ stands for the thermal energy $k_B$ times temperature. Here $m$ is the effective mass, $n=k_F^2/2\pi$ the areal density of a gas with two spin states and one valley, $k_F$ the Fermi wave vector, $\varrho$ the mass density of the crystal, $s_L$ and $s_T$ the longitudinal and transverse sound speeds, $\Xi$ the deformation potential, $h$ the piezoelectric constant defined in Lemma 1, and $q_s=2m/\kappa$ the screening wave vector in a medium of dielectric constant $\kappa$.

The assumptions are these.

1. The band is parabolic, $E_k=k^2/2m$, and $T\ll E_F$. The layer is the (001) plane of a zinc-blende crystal.
2. The phonons are those of an elastically isotropic solid, with $\omega=sQ$, and they stay in equilibrium at temperature $T$.
3. The gas screens the phonon potential statically, in the mean-field (Hartree) approximation.
4. Sound is slow, $s\ll v_F=k_F/m$, and thermal wave vectors $T/s$ are small against $k_F$, $q_s$ and the inverse layer thickness.
5. The electrons respond by a common drift, the same at every energy. Proposition 1 in the second half shows when this is justified.
6. The electron mean free path is long against the phonon wavelength, so that plane waves may be used for the electrons.

A phonon has wave vector $\mathbf Q=(\mathbf q,q_z)$, with $\mathbf q$ in the plane, $q=Q\sin\theta$ and azimuth $\varphi$. An electron on the Fermi circle can change its wave vector by at most $2k_F$. This limit on $q$, converted into the energy of a phonon moving in the plane, defines $T_{BG}$.

**Lemma 1 (couplings).** Let $c/V$ be the squared amplitude of the unscreened potential energy of one phonon, where $V$ is the crystal volume. Then

$$
c_D=\frac{\Xi^2Q}{2\varrho s_L},\qquad c_P=\frac{h^2A(\theta)}{2\varrho sQ},
$$

where the azimuthal averages for the longitudinal branch and for the sum of the two transverse branches are

$$
A_L=\tfrac92\sin^4\theta\cos^2\theta,\qquad A_T=\tfrac12\left(8\sin^2\theta\cos^4\theta+\sin^6\theta\right).
$$

*Proof.* The displacement field of one mode with unit polarisation vector $\mathbf e$ has amplitude $\mathbf e/\sqrt{2\varrho V\omega}$. Let $\mathbf n=\mathbf Q/Q$. The deformation energy is $\Xi$ times the divergence of the displacement, hence $i\,\Xi Q\,(\mathbf n\cdot\mathbf e)/\sqrt{2\varrho V\omega}$. In an isotropic solid the transverse modes have $\mathbf n\cdot\mathbf e=0$. For the longitudinal mode the square is $\Xi^2Q^2/(2\varrho Vs_LQ)$, which gives $c_D$.

In a zinc-blende crystal a shear strain polarises the lattice along the third axis. For unit displacement amplitude, with piezoelectric constant $e_{14}$,

$$
\mathbf P=i e_{14}Q\,\mathbf w,\qquad \mathbf w=(n_ye_z+n_ze_y,\;n_ze_x+n_xe_z,\;n_xe_y+n_ye_x).
$$

There is no free charge yet, so $\nabla\cdot(\kappa\boldsymbol{\mathcal E}+4\pi\mathbf P)=0$. With $\boldsymbol{\mathcal E}=-i\mathbf Q U$ this reads $\kappa Q^2U+4\pi i\,\mathbf Q\cdot\mathbf P=0$, so

$$
U=-\frac{4\pi i}{\kappa Q^2}\,(ie_{14}Q)\,Q\,\mathbf n\cdot\mathbf w=h\,\mathbf v\cdot\mathbf e,\qquad h=\frac{4\pi e_{14}}{\kappa},
$$

with $\mathbf v=2(n_yn_z,\,n_zn_x,\,n_xn_y)$, because each product occurs twice in $\mathbf n\cdot\mathbf w$. Squaring and dividing by $2\varrho VsQ$ gives $c_P$ with $A=(\mathbf v\cdot\mathbf e)^2$.

For the longitudinal mode $\mathbf e=\mathbf n$ and

$$
\mathbf v\cdot\mathbf n=6n_xn_yn_z=3\sin^2\theta\cos\theta\sin2\varphi .
$$

The mean of $\sin^22\varphi$ is $1/2$, which gives $A_L$. The three polarisation vectors are orthonormal, so the transverse sum is $|\mathbf v|^2-(\mathbf v\cdot\mathbf n)^2$. Since

$$
|\mathbf v|^2=4n_z^2(n_x^2+n_y^2)+4n_x^2n_y^2=4\sin^2\theta\cos^2\theta+\sin^4\theta\sin^22\varphi,
$$

its average is $4\sin^2\theta\cos^2\theta+\frac12\sin^4\theta$. Multiply this by $\sin^2\theta+\cos^2\theta=1$ and subtract $A_L$. The coefficient of $\sin^4\theta\cos^2\theta$ becomes $4+\frac12-\frac92=0$, and $A_T$ remains. $\square$

The deformation amplitude is imaginary and the piezoelectric amplitude real. Their squares therefore add without interference, and real static screening does not change this.

**Lemma 2 (screening).** For $q<2k_F$ and $T\ll E_F$ the potential that acts on the electrons is the bare one times $F(q_z)/\epsilon(q)$, with

$$
\epsilon(q)=1+\frac{q_sH(q)}{q},\qquad q_s=\frac{2m}{\kappa}.
$$

Here $F$ is the Fourier transform of the normalised density profile across the layer, and $H$ is the mean of $e^{-q|z-z'|}$ over that profile. Both tend to 1 at long wavelength.

*Proof.* The static density response per area, with spin, is

$$
\chi_0(q)=4\int\!\frac{d^2k}{(2\pi)^2}\frac{f_k}{E_{k+q}-E_k}
=\frac{2m}{\pi^2}\int_0^{k_F}\!k\,dk\int_0^{2\pi}\!\frac{d\varphi}{q^2+2kq\cos\varphi},
$$

as a principal value. The angular integral is $2\pi/(q\sqrt{q^2-4k^2})$ for $2k<q$ and zero for $2k>q$. For $q<2k_F$ the radial integral therefore ends at $q/2$:

$$
\chi_0=\frac{4m}{\pi q}\int_0^{q/2}\frac{k\,dk}{\sqrt{q^2-4k^2}}=\frac{4m}{\pi q}\cdot\frac q4=\frac m\pi .
$$

The Coulomb energy between layer electrons is $2\pi H/(\kappa q)$. A total potential $U_t$ induces the density $-\chi_0U_t$, so $U_t=UF-(2\pi H/\kappa q)\chi_0U_t$. Solving for $U_t$ gives $UF/\epsilon$ with the stated $q_s$. $\square$

**Lemma 3 (momentum balance).** Let $|M_Q|^2=c\,|F|^2/(V\epsilon^2)$ and let $N$ be the Bose function at energy $\omega$. Under a common drift,

$$
\frac1\tau=\frac1{nmT}\sum_{\mathbf Q}q^2|M_Q|^2N(N+1)\,\mathrm{Im}\,\chi(q,\omega),\qquad \rho=\frac m{n\tau},
$$

$$
\mathrm{Im}\,\chi=\frac{2\pi}{\mathcal A}\sum_{\mathbf k}\left[f(E_k)-f(E_k+\omega)\right]\delta(E_{k+q}-E_k-\omega),
$$

where $\mathcal A$ is the area and the sum over $\mathbf k$ excludes spin. The sum over $\mathbf Q$ includes the branches.

*Proof.* The drifting distribution is $f_k=f(E_k-\mathbf k\cdot\mathbf u)$. For a parabolic band, $E_k-\mathbf k\cdot\mathbf u=(\mathbf k-m\mathbf u)^2/2m-mu^2/2$. To first order in $\mathbf u$ this is the Fermi disk moved by $m\mathbf u$, with momentum density $nm\mathbf u$ and particle flow $n\mathbf u$.

Write $\mathbf k'=\mathbf k+\mathbf q$. The net absorption rate of phonon $\mathbf Q$ is

$$
R_Q=4\pi|M_Q|^2\sum_{\mathbf k}\delta(E_{k'}-E_k-\omega)\,B,
$$

$$
B=f_k(1-f_{k'})N-f_{k'}(1-f_k)(N+1),
$$

where spin has supplied a factor 2. Since $(1-f_k)/f_k=e^{(E_k-\mathbf k\cdot\mathbf u-\mu)/T}$, energy conservation gives

$$
\frac{f_k(1-f_{k'})}{f_{k'}(1-f_k)}=e^{(\omega-\mathbf q\cdot\mathbf u)/T}.
$$

With $Ne^{\omega/T}=N+1$ the bracket becomes

$$
B=f_{k'}(1-f_k)(N+1)\left(e^{-\mathbf q\cdot\mathbf u/T}-1\right)
\simeq-\frac{\mathbf q\cdot\mathbf u}{T}(N+1)\,f(E+\omega)\left[1-f(E)\right].
$$

Put $g=f(E+\omega)[1-f(E)]$. At $\mathbf u=0$ the ratio above says $f(E)[1-f(E+\omega)]=e^{\omega/T}g$. The difference of these two products is $f(E)-f(E+\omega)=(e^{\omega/T}-1)g$, hence $g=N[f(E)-f(E+\omega)]$. Therefore

$$
R_Q=-\frac{\mathbf q\cdot\mathbf u}{T}N(N+1)\,2\mathcal A|M_Q|^2\,\mathrm{Im}\,\chi .
$$

Each net absorption adds momentum $\mathbf q$ to the gas, so the force per area is $\mathcal A^{-1}\sum_Q\mathbf qR_Q$. A quarter turn about the layer normal exchanges $q_x^2$ and $q_y^2$ and reverses the sign of $q_xq_y$, but leaves the squared couplings unchanged, so $\mathbf q(\mathbf q\cdot\mathbf u)$ may be replaced by $q^2\mathbf u/2$ together with the azimuthal average of the coupling. The force is then $-nm\mathbf u/\tau$ with the stated $1/\tau$. In a steady state it balances the electric force of magnitude $n\mathcal E$. Thus $\mathcal E=mu/\tau$, and division by the current density $nu$ gives $\rho=m/(n\tau)$. $\square$

**Lemma 4 (degenerate gas).** For $T\ll E_F$ and $s\ll v_F$, away from the edge at $q=2k_F$ and from $\sin\theta\lesssim s/v_F$,

$$
\mathrm{Im}\,\chi=\frac m\pi\,\frac{\omega}{v_Fq\sqrt{1-q^2/4k_F^2}} .
$$

*Proof.* The delta function fixes the component of $\mathbf k$ along $\mathbf q$ at $k_\parallel=m\omega/q-q/2$ and contributes $m/q$. For the other component, $dk_\perp=m\,dE/|k_\perp|$, with two signs. The integral of $f(E)-f(E+\omega)$ over energy is $\omega$, and the window is narrow enough to set $|k_\perp|=\sqrt{k_F^2-k_\parallel^2}$. Hence

$$
\mathrm{Im}\,\chi=\frac{2\pi}{4\pi^2}\,\frac mq\,\frac{2m\omega}{|k_\perp|}=\frac{m^2\omega}{\pi q|k_\perp|}.
$$

The ratio of $m\omega/q$ to $k_F$ is $s/(v_F\sin\theta)$, which is small. Replacing $k_\parallel$ by $-q/2$ under the root therefore changes $|k_\perp|$ only slightly away from the edge, even where $q/2$ is itself smaller than $m\omega/q$. This gives the result. $\square$

*Proof of the theorem.* Insert Lemma 4 in Lemma 3. The prefactor is

$$
\frac1{nmT}\,\frac m{\pi v_F}=\frac{2\pi}{k_F^2}\,\frac{m}{\pi k_FT}=\frac{2m}{k_F^3T},
$$

and therefore

$$
\frac1\tau=\frac{2m}{k_F^3T}\int\!\frac{d^3Q}{(2\pi)^3}\;\frac{q\,c\,|F|^2}{\epsilon^2}\;\frac{\omega N(N+1)}{\sqrt{1-q^2/4k_F^2}}. \tag{1}
$$

The Bose factors restrict $Q$ to a range proportional to $T/s$. Under assumption 4 the square root and $F$ tend to 1, and $\epsilon^{-2}$ tends to $q^2/q_s^2$. The azimuth gives $2\pi$, so the measure becomes $Q^2dQ\sin\theta\,d\theta/4\pi^2$. For deformation coupling

$$
\frac1{\tau_D}=\frac{2m}{k_F^3T}\,\frac{1}{4\pi^2}\,\frac{\Xi^2}{2\varrho s_L}\,\frac{s_L}{q_s^2}\int_0^\pi\!\sin^4\theta\,d\theta\int_0^\infty\!Q^7N(N+1)\,dQ .
$$

The seven powers of $Q$ come from the measure (2), the factor $q$ (1), the coupling (1), screening (2) and $\omega$ (1). The angular integral is $3\pi/8$. With $x=s_LQ/T$ the other is $(T/s_L)^8$ times

$$
\int_0^\infty\!\frac{x^pe^x}{(e^x-1)^2}dx=\sum_{j\ge1}j\int_0^\infty\!x^pe^{-jx}dx=\sum_{j\ge1}\frac{p!}{j^p}=p!\,\zeta(p),\qquad p=7 .
$$

One factor $1/T$ turns $T^8$ into $T^7$, and $\frac1{4\pi^2}\cdot\frac{3\pi}8=\frac3{32\pi}$.

The piezoelectric coupling has $1/Q$ in place of $Q$, so $p=5$ and the radial factor is $(T/s)^6$. The angular integral is $\int A\sin^4\theta\,d\theta$. Let $S_j=\int_0^\pi\sin^j\theta\,d\theta$; then $S_6=80\pi/256$, $S_8=70\pi/256$ and $S_{10}=63\pi/256$. The longitudinal branch gives

$$
\tfrac92(S_8-S_{10})=\frac{63\pi}{512},
$$

and the transverse branches give

$$
\tfrac12\left[8(S_6-2S_8+S_{10})+S_{10}\right]=\tfrac12\,\frac{(24+63)\pi}{256}=\frac{87\pi}{512}.
$$

Multiplication by $1/4\pi^2$ produces $63/(2048\pi)$ and $87/(2048\pi)$. The excluded angles $\sin\theta\lesssim s/v_F$ carry a vanishing share as $s/v_F\to0$, because the angular weight contains at least $\sin^4\theta$. $\square$

## Range of validity and a GaAs example

The symbols are those of the first half. A phonon has energy $\omega=sQ$ and in-plane wave vector $q=Q\sin\theta$; $c$ is its squared bare coupling times volume; $F$ and $H$ are the form factors of the layer; $\epsilon=1+q_sH/q$. Equation (1) gives the rate for any $T\ll E_F$ under a common drift. Its limits are $\rho_P\propto T^5$ for piezoelectric and $\rho_D\propto T^7$ for deformation coupling.

**Remark 1 (origin of the powers).** The two phonon integrations that survive energy conservation supply $T^2$. The momentum lost in a collision through a small angle $\vartheta$ is proportional to $1-\cos\vartheta=q^2/2k_F^2$ and supplies another $T^2$. Screening supplies $T^2$, since a long-wavelength potential is almost cancelled by the gas. The coupling gives $T$ for deformation and $T^{-1}$ for piezoelectric coupling. The sums are 7 and 5.

Without screening the factor $q^2/q_s^2$ is absent from (1). The remaining integrals still converge, and the powers become 5 and 3. An observed $T^5$ therefore does not by itself distinguish screened piezoelectric from unscreened deformation coupling.

**Remark 2 (how far below $T_{BG}$).** The integrand $x^pe^x/(e^x-1)^2$ has its maximum where $x\coth(x/2)=p$, hence near $x=p$. The phonons that matter have energies of about $5T$ in the piezoelectric case and $7T$ in the deformation case. They reach the cutoff $q=2k_F$ when $T$ is still only about one fifth or one seventh of $T_{BG}$, so the limiting laws need temperatures clearly below that. Assumption 4 also asks that these wave vectors be small against $q_s$ and the inverse layer thickness, and in the example below it is those conditions that fail first.

At high temperature $N(N+1)$ tends to $T^2/\omega^2$, and the factor $1/T$ in (1) leaves $\rho\propto T$. This needs $T$ large against every phonon energy that the form factor and the cutoff admit, while the gas is still degenerate.

Under a common drift, the screened piezoelectric and deformation resistivities tend to $T^5$ and $T^7$ laws, which need temperatures clearly below $T_{BG}$. It remains to show when the common drift is justified, and to test the laws and their assumptions in a GaAs example.
